# From the quantum-confined Stark effect to Franz-Keldysh absorption, with overlap sum rule: a program that tests the result

```python
"""
Quantum-confined Stark absorption and its wide-well (Franz-Keldysh) limit.

Results under test (Hartree atomic units, no electron-hole attraction):
  N_L(W) = (1/L) sum_nm |M_nm|^2 step(W - E_n - E_m)
         -> [Ai'(x)^2 - x Ai(x)^2] / ell,  x = -W/theta,  as L grows,
  sum_m |M_nm|^2 = 1 for each electron state n at every field.
Symbols: L well width, F field (force), W photon energy minus gap,
  M_nm electron-hole envelope overlap, mu reduced mass,
  ell = (2 mu F)^(-1/3), theta = F ell, beta = Laplace variable.
Electron potential is +F z, hole potential is -F z, hard walls at 0 and L.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import airy

m_e, m_h, F = 0.1, 0.4, 2.0e-5
M_tot = m_e + m_h
mu = m_e * m_h / M_tot
ell = (2 * mu * F) ** (-1 / 3)
theta = F * ell

hartree_J = sc.physical_constants["Hartree energy"][0]
bohr_m = sc.physical_constants["Bohr radius"][0]
field_SI = F * hartree_J / (sc.e * bohr_m)
print(f"masses m_e, m_h, mu = {m_e}, {m_h}, {mu:.4f} electron masses")
print(f"field F = {F:.1e} a.u. = {field_SI / 1e5:.1f} kV/cm")
print(f"theta = {theta*1e3:.4f} mHa = {theta*hartree_J/sc.e*1e3:.2f} meV")
print(f"ell = {ell:.3f} bohr = {ell * bohr_m * 1e9:.3f} nm")


# ---- exact Airy states in a narrow well: sum rule and centroid ----
def airy_states(mass, field, width, count, nodes, weights):
    """Levels, functions, derivatives for potential +field*z in the box."""
    length = (2 * mass * field) ** (-1 / 3)
    unit = field * length

    def wall_value(energy):
        a0, _, b0, _ = airy(-energy / unit)
        a1, _, b1, _ = airy(width / length - energy / unit)
        return a0 * b1 - a1 * b0

    top = ((count + 1) * np.pi / width) ** 2 / (2 * mass) + field * width
    grid = np.linspace(1e-9, top, 40001)
    sign = np.sign(wall_value(grid))
    left = np.where(sign[:-1] * sign[1:] < 0)[0][:count]
    assert len(left) == count
    levels = np.array([brentq(wall_value, grid[i], grid[i + 1],
                              xtol=1e-15, rtol=1e-13) for i in left])
    functions, slopes = [], []
    for energy in levels:
        a1, _, b1, _ = airy(width / length - energy / unit)
        a, da, b, db = airy(nodes / length - energy / unit)
        f = a * b1 - a1 * b
        df = (da * b1 - a1 * db) / length
        norm = np.sqrt(np.sum(weights * f * f))
        functions.append(f / norm)
        slopes.append(df / norm)
    return levels, np.array(functions), np.array(slopes)


def box_levels(mass, slope, width, size):
    """Diagonalize p^2/2m + slope*z in the sine basis of the box."""
    n = np.arange(1, size + 1, dtype=float)
    a, b = n[:, None], n[None, :]
    odd = (a + b) % 2 == 1
    gap = np.where(odd, a * a - b * b, 1.0)
    z = np.where(odd, -8 * width * a * b / (np.pi * gap) ** 2 / gap**0, 0.0)
    z = z / np.where(odd, gap**0, 1.0)
    z = np.where(odd, -8 * width * a * b / (np.pi**2 * gap**2), 0.0)
    z[np.diag_indices(size)] = width / 2
    return eigh(np.diag((n * np.pi / width) ** 2 / (2 * mass)) + slope * z)


L_small, n_hole = 300.0, 30
t, w = np.polynomial.legendre.leggauss(400)
nodes, weights = L_small * (t + 1) / 2, L_small * w / 2
print(f"narrow well: L = {L_small:.0f} bohr, {n_hole} hole states summed")
worst_sum = worst_centroid = 0.0
for field in (F / 2, F, 2 * F):
    Ee, fe, dfe = airy_states(m_e, field, L_small, 3, nodes, weights)
    Eh, fh, _ = airy_states(m_h, field, L_small, n_hole, nodes, weights)
    fh = fh[:, ::-1]                      # the hole sees the mirrored ramp
    strength = ((fe * weights) @ fh.T) ** 2
    pair_energy = Ee[:, None] + Eh[None, :] - field * L_small
    sums = strength.sum(axis=1)
    centroid = (strength * pair_energy).sum(axis=1)
    kinetic = (dfe**2 @ weights) / (2 * mu)
    worst_sum = max(worst_sum, np.max(abs(sums - 1)))
    worst_centroid = max(worst_centroid, np.max(abs(centroid / kinetic - 1)))
    matrix_levels = box_levels(m_e, field, L_small, 150)[0][:3]
    assert np.allclose(matrix_levels, Ee, rtol=1e-7)
    print(f" F = {field:.1e} a.u.: |M_1m|^2, m=1..4 (no unit) = "
          + " ".join(f"{s:.5f}" for s in strength[0, :4]))
    print(f"   sum over m = {sums[0]:.8f} (no unit); lowest pair "
          f"{pair_energy[0, 0]*1e3:.4f} mHa, centroid {centroid[0]*1e3:.4f} mHa")
assert worst_sum < 1e-7
assert worst_centroid < 1e-5
print(f" largest |sum - 1|, n=1..3, all fields = {worst_sum:.1e} (no unit)")
print(f" largest relative centroid error = {worst_centroid:.1e} (no unit)")


# ---- bulk formula N, Laplace transform of dN/dW, and area rule ----
def bulk_scaled(y):
    """ell * N for the bulk in the field, at W = y*theta."""
    a, da, _, _ = airy(-np.asarray(y, dtype=float))
    return da**2 + y * a**2


def zero_field_scaled(y):
    return np.sqrt(np.maximum(y, 0.0)) / np.pi


def bulk_laplace(beta):
    return (np.sqrt(mu / (2 * np.pi * beta))
            * np.exp(beta**3 * F**2 / (24 * mu)))


for y in (-1.0, 2.0, 6.0):
    direct = quad(lambda s: airy(-s)[0] ** 2, -15, y, limit=200)[0]
    assert abs(direct - bulk_scaled(y)) < 1e-9
for b in (0.5, 1.0):
    direct = quad(lambda s: airy(-s)[0] ** 2 * np.exp(-b * s),
                  -20, 70, limit=1000)[0] / ell
    assert abs(direct / bulk_laplace(b / theta) - 1) < 1e-7

y_top = 40.0
y_fine = np.linspace(-12, y_top, 80001)
area = (simpson(bulk_scaled(y_fine), x=y_fine)
        - 2 * y_top**1.5 / (3 * np.pi))
tail = quad(bulk_scaled, -12, 0)[0]
remainder = 1 / (8 * np.pi * y_top**1.5)   # size of the cut oscillation
assert abs(area) < 1.5 * remainder and tail > 20 * remainder
print(f"bulk area of ell*(N_FK - N_0) over W/theta: below gap {tail:.5f},")
print(f"  total up to W/theta = {y_top:.0f}: {area:.1e} (no unit)")

# ---- imaginary-time kernel and the wall-touching bound ----
beta = 1 / theta
L_k = 800.0
Ek, Ck = box_levels(m_e, F, L_k, 300)
k_n = np.arange(1, 301) * np.pi / L_k


def kernel_ratio(z1, z2):
    """Box kernel from its eigenstates over the unbounded formula."""
    p1 = np.sqrt(2 / L_k) * np.sin(k_n * z1) @ Ck
    p2 = np.sqrt(2 / L_k) * np.sin(k_n * z2) @ Ck
    free = np.sqrt(m_e / (2 * np.pi * beta)) * np.exp(
        -m_e * (z1 - z2) ** 2 / (2 * beta) - beta * F * (z1 + z2) / 2
        + beta**3 * F**2 / (24 * m_e))
    return np.sum(p1 * p2 * np.exp(-beta * Ek)) / free


assert abs(kernel_ratio(400.0, 430.0) - 1) < 1e-7
sag = F * beta**2 / (8 * m_e)
for z1, z2 in ((40.0, 40.0), (60.0, 60.0), (50.0, 90.0)):
    touch = 1 - kernel_ratio(z1, z2)
    upper = np.exp(-2 * m_e * (z1 - sag) * (z2 - sag) / beta)
    lower = np.exp(-2 * m_e * z1 * z2 / beta)
    assert lower < touch < upper
    if z1 == 60.0:
        print(f"electron bridge, z = z' = {z1:.0f} bohr, beta = 1/theta: "
              f"sag {sag:.2f} bohr")
        print(f"  touching probability {touch:.4f}, bound {upper:.4f}, "
              f"without sag {lower:.4f} (no unit)")

# ---- wide wells: sum over all pairs ----
widths = (400.0, 800.0, 1600.0, 3200.0, 6400.0)
y_grid = np.linspace(-4, 8, 2401)
y_table = np.array([-1.0, 0.0, 1.0, 2.0, 4.0, 8.0])
table, errors = {}, []
laplace = {0.5: {}, 1.0: {}}
for L in widths:
    k_max = np.sqrt(2 * m_h * (F * L + 35 * theta))
    size = int(1.6 * k_max * L / np.pi) + 40
    Ee, Ce = box_levels(m_e, F, L, size)
    Eh, Ch = box_levels(m_h, -F, L, size)
    strength = ((Ce.T @ Ch) ** 2).ravel()
    energy = (Ee[:, None] + Eh[None, :]).ravel()
    order = np.argsort(energy)
    running = np.concatenate(([0.0], np.cumsum(strength[order])))
    sorted_energy = energy[order]

    def well_scaled(y):
        count = np.searchsorted(sorted_energy, y * theta, side="right")
        return ell * running[count] / L

    table[L] = well_scaled(y_table)
    errors.append(np.max(abs(well_scaled(y_grid) - bulk_scaled(y_grid))))
    if L <= 3200:        # wider wells would magnify rounding by exp(beta F L)
        for b in laplace:
            laplace[b][L] = np.sum(strength * np.exp(-b * energy / theta))

field_effect = np.max(abs(bulk_scaled(y_grid) - zero_field_scaled(y_grid)))
assert errors[-1] < errors[0] / 3
assert errors[-1] < field_effect / 2

print("Laplace sums Z_L(beta): deficit 1 - Z_L/(L B) and its bound C/L")
for b, sums in laplace.items():
    beta = b / theta
    B = bulk_laplace(beta)
    C = (np.sqrt(2 * beta / (np.pi * M_tot)) + np.sqrt(2 * np.pi * beta / mu)
         + F * beta**2 / (4 * mu))
    print(f" beta = {b}/theta: B = {B:.6e} 1/bohr, C = {C:.2f} bohr")
    for L, Z in sums.items():
        deficit = 1 - Z / (L * B)
        assert 0 <= deficit <= C / L
        if b == 1.0:
            print(f"  L = {L:.0f} bohr: deficit {deficit:.5f}, "
                  f"bound {C / L:.5f} (no unit)")
    slope = (sums[3200.0] - sums[1600.0]) / 1600.0   # wall terms cancel
    assert abs(slope / B - 1) < 1e-5
    print(f"  (Z_3200 - Z_1600)/1600 = {slope:.6e} 1/bohr")

print("ell*N (no unit): W in mHa | zero field | L=400 | L=1600 | L=6400 | FK")
for i, y in enumerate(y_table):
    print(f" {y * theta * 1e3:8.4f} | {zero_field_scaled(y):.4f} | "
          f"{table[400.0][i]:.4f} | {table[1600.0][i]:.4f} | "
          f"{table[6400.0][i]:.4f} | {bulk_scaled(y):.4f}")
print("largest sampled |ell*(N_L - N_FK)|, -4 <= W/theta <= 8 (no unit):")
for L, err in zip(widths, errors):
    print(f"  L = {L:.0f} bohr: {err:.4f}")
print(f"largest |ell*(N_FK - N_0)|, same range = {field_effect:.4f} (no unit)")
print("all tests passed")
```

Running it gives:

```
masses m_e, m_h, mu = 0.1, 0.4, 0.0800 electron masses
field F = 2.0e-05 a.u. = 102.8 kV/cm
theta = 1.3572 mHa = 36.93 meV
ell = 67.860 bohr = 3.591 nm
narrow well: L = 300 bohr, 30 hole states summed
 F = 1.0e-05 a.u.: |M_1m|^2, m=1..4 (no unit) = 0.27053 0.51747 0.19224 0.01868
   sum over m = 1.00000000 (no unit); lowest pair 0.0488 mHa, centroid 0.8757 mHa
 F = 2.0e-05 a.u.: |M_1m|^2, m=1..4 (no unit) = 0.05108 0.26225 0.42096 0.22297
   sum over m = 1.00000000 (no unit); lowest pair -1.1959 mHa, centroid 1.2439 mHa
 F = 4.0e-05 a.u.: |M_1m|^2, m=1..4 (no unit) = 0.00244 0.03070 0.14263 0.31753
   sum over m = 1.00000000 (no unit); lowest pair -4.3779 mHa, centroid 1.9490 mHa
 largest |sum - 1|, n=1..3, all fields = 1.8e-10 (no unit)
 largest relative centroid error = 1.1e-08 (no unit)
bulk area of ell*(N_FK - N_0) over W/theta: below gap 0.03063,
  total up to W/theta = 40: 1.2e-04 (no unit)
electron bridge, z = z' = 60 bohr, beta = 1/theta: sag 13.57 bohr
  touching probability 0.5068, bound 0.5570, without sag 0.3764 (no unit)
Laplace sums Z_L(beta): deficit 1 - Z_L/(L B) and its bound C/L
 beta = 0.5/theta: B = 5.940422e-03 1/bohr, C = 200.24 bohr
  (Z_3200 - Z_1600)/1600 = 5.940422e-03 1/bohr
 beta = 1.0/theta: B = 4.518243e-03 1/bohr, C = 305.12 bohr
  L = 400 bohr: deficit 0.30471, bound 0.76280 (no unit)
  L = 800 bohr: deficit 0.15235, bound 0.38140 (no unit)
  L = 1600 bohr: deficit 0.07618, bound 0.19070 (no unit)
  L = 3200 bohr: deficit 0.03809, bound 0.09535 (no unit)
  (Z_3200 - Z_1600)/1600 = 4.518243e-03 1/bohr
ell*N (no unit): W in mHa | zero field | L=400 | L=1600 | L=6400 | FK
  -1.3572 | 0.0000 | 0.0025 | 0.0054 | 0.0068 | 0.0070
   0.0000 | 0.0000 | 0.0251 | 0.0644 | 0.0649 | 0.0670
   1.3572 | 0.3183 | 0.2182 | 0.2667 | 0.2821 | 0.2869
   2.7144 | 0.4502 | 0.3719 | 0.4631 | 0.4803 | 0.4857
   5.4288 | 0.6366 | 0.5325 | 0.6239 | 0.6395 | 0.6448
  10.8577 | 0.9003 | 0.8225 | 0.8773 | 0.8925 | 0.8975
largest sampled |ell*(N_L - N_FK)|, -4 <= W/theta <= 8 (no unit):
  L = 400 bohr: 0.1607
  L = 800 bohr: 0.0866
  L = 1600 bohr: 0.0352
  L = 3200 bohr: 0.0176
  L = 6400 bohr: 0.0091
largest |ell*(N_FK - N_0)|, same range = 0.0703 (no unit)
all tests passed
```
